VISCOUS HEAT EQUATIONS FOR PHONONS: SOLUTION KEY

Question. Starting from the linearised phonon Boltzmann equation, derive coupled equations for temperature and drift velocity. Split the bulk conductivity into its two parts, recover the Guyer-Krumhansl and Fourier laws, and evaluate the conductance of a graphite-like channel of width 5 μm at 70 K.

PART 1. PREMISES AND CONVENTIONS

A mode ν has wavevector k, frequency ω > 0 and group velocity v. Fields vary in the basal plane, so i, j, l, m stand for x or y, and repeated indices are summed. The background has temperature T₀ and no drift. N = 1/(exp(ħω/k_BT₀) − 1) is its occupation. T(r,t) is the local temperature, and V the crystal volume. Small deviations ψ and their inner product are defined by

n = N + N(N+1)ψ,  ⟨f,g⟩ = (1/V) Σ_ν N(N+1) f g.

The linear Boltzmann equation is

∂ψ/∂t + v·∇ψ = −Γψ.  (1)

Premises:

P1. Γ is self-adjoint in this inner product and commutes with the reversal k → −k, under which ω is even and v is odd.
P2. Collisions conserve energy, Γω = 0. Normal processes conserve crystal momentum, and umklapp processes relax it with one time: Γk_i = k_i/τ_U.
P3. On all functions orthogonal to ω, k_x and k_y, Γ is positive. Its eigenvectors there, the relaxons θ_α, are orthonormal, have definite parity and obey Γθ_α = θ_α/τ_α.
P4. In-plane tensors of rank 2 and 4 are isotropic.
P5. Occupations at the zone edge are so small that boundary terms in k-integrals are dropped.
P6. Fields vary slowly over the times τ_α and the distances |v|τ_α.

PART 2. LOCAL EQUILIBRIUM AND ITS COEFFICIENTS

The drifting distribution is 1/(exp[(ħω − ħk·u)/k_BT] − 1). To first order in T − T₀ and u it gives ψ = ħω(T − T₀)/(k_BT₀²) + ħk·u/(k_BT₀). The full deviation is therefore written as

ψ = ħω(T − T₀)/(k_BT₀²) + ħk·u/(k_BT₀) + χ,  χ orthogonal to ω, k_x, k_y.  (2)

The orthogonality conditions define T and u. Three coefficients are needed:

C = ⟨ħω,ħω⟩/(k_BT₀²)  (heat capacity per volume)
ρ_n δ_ij = ⟨ħk_i,ħk_j⟩/(k_BT₀)  (drift mass density)
S δ_ij = ⟨ħk_i, ħωv_j⟩/(k_BT₀²).

The third coefficient is the entropy density. The entropy of one mode is s = k_B[(N+1)ln(N+1) − N ln N], so ds/dN = k_B ln[(N+1)/N] = ħω/T₀. Also ∂N/∂k_j = −N(N+1)ħv_j/(k_BT₀). Hence

⟨ħk_i, ħωv_j⟩/(k_BT₀²) = −(1/V) Σ k_i (ħω/T₀) ∂N/∂k_j = −(1/V) Σ k_i ∂s/∂k_j = δ_ij (1/V) Σ s.

The last step is an integration by parts under P5.

PART 3. PROJECTION ON ENERGY AND MOMENTUM

Energy. Take the inner product of (1) with ħω. The collision term vanishes by P2, so

C ∂T/∂t + ∇·q = 0,  q_i = ⟨ħωv_i, ψ⟩.

Insert (2). The temperature term vanishes by parity, and the drift term gives T₀S u_i:

q_i = T₀S u_i + ⟨ħωv_i, χ⟩.  (3)

Momentum. Take the inner product of (1) with ħk_i. The drift term in the momentum flux vanishes by parity, and the temperature term gives S(T − T₀)δ_ij:

ρ_n ∂u_i/∂t + S ∂_iT + ∂_jΠ_ij = −ρ_n u_i/τ_U,  Π_ij = ⟨ħk_iv_j, χ⟩.  (4)

Remainder. Let Q project onto functions orthogonal to ω, k_x and k_y. By P1 and P2, Γ does not mix these functions with the other three. Apply Q to (1), and drop ∂χ/∂t and Q v·∇χ against Γχ by P6:

χ = −Γ⁻¹ [ Q(ħωv_j) ∂_jT/(k_BT₀²) + Q(ħk_lv_m) ∂_mu_l/(k_BT₀) ].  (5)

The first term is odd under reversal, the second even. Since ħωv_i is odd and ħk_iv_j is even, the heat flux picks out the first term and the momentum flux the second.

Odd relaxons give the conductivity κ_D:

⟨ħωv_i, χ⟩ = −κ_D ∂_iT,  κ_D = (1/k_BT₀²) Σ_(α odd) τ_α ⟨ħωv_x, θ_α⟩².  (6)

The momentum modes are excluded from this sum, because Q has removed them.

Even relaxons give the viscosity:

Π_ij = −μ_ijlm ∂_mu_l,  μ_ijlm = (1/k_BT₀) Σ_(α even) τ_α ⟨ħk_iv_j, θ_α⟩⟨ħk_lv_m, θ_α⟩.

By P4, μ_ijlm = A δ_ijδ_lm + η δ_ilδ_jm + B δ_imδ_jl. Therefore

−∂_jΠ_i​j = η∇²u_i + (A + B) ∂_i(∇·u),  η = μ_xyxy = (1/k_BT₀) Σ_(α even) τ_α ⟨ħk_xv_y, θ_α⟩².  (7)

For incompressible drift, ∇·u = 0, equations (3) to (7) become the viscous heat equations:

q = T₀S u − κ_D ∇T,  (8)
ρ_n ∂u/∂t + S∇T = η∇²u − ρ_n u/τ_U.  (9)

PART 4. SPLIT OF THE BULK CONDUCTIVITY

In a steady state with uniform ∇T and uniform u, (9) gives u = −(Sτ_U/ρ_n)∇T. Insertion in (8) gives q = −κ_bulk∇T with

κ_bulk = κ_D + κ_H,  κ_H = T₀S²τ_U/ρ_n.  (10)

Check by relaxons. Under P2 the normalised momentum mode θ_x = ħk_x/√(k_BT₀ρ_n) is itself an odd eigenvector, with lifetime τ_U. Its term in a sum of the form (6) would be

τ_U (k_BT₀²S)²/(k_BT₀ρ_n · k_BT₀²) = T₀S²τ_U/ρ_n = κ_H.

So κ_bulk is the sum over all odd relaxons, momentum mode included. Using κ_bulk in place of κ_D in (8) would count the drift twice.

PART 5. GUYER-KRUMHANSL AND FOURIER LAWS

Multiply (9) by T₀Sτ_U/ρ_n, and replace T₀S u by q + κ_D∇T from (8). With ℓ² = ητ_U/ρ_n,

τ_U ∂q/∂t + q = −κ_bulk∇T + ℓ²∇²q + κ_D(ℓ²∇² − τ_U ∂/∂t)∇T.  (11)

The last term vanishes in two cases.

(i) κ_D = 0. Then (11) is the Guyer-Krumhansl equation for divergence-free flux, with conductivity κ_H:
τ_U ∂q/∂t + q = −κ_H∇T + ℓ²∇²q.

(ii) Steady flow. Energy conservation gives ∇·q = 0. With ∇·u = 0 and κ_D ≠ 0, (8) then gives ∇²T = 0, so
q = −κ_bulk∇T + ℓ²∇²q.

Fourier's law follows when the inertial term and all viscous terms are small against ρ_nu/τ_U. The momentum balance then reads S∇T = −ρ_nu/τ_U, and (8) gives q = −κ_bulk∇T. The condition ∇·u = 0 is not needed here, because the term in ∇(∇·u) is dropped with the other viscous terms.

PART 6. CHANNEL

The walls lie at y = ±w/2, and ∇T = −G along x. The wall premise is no slip, u(±w/2) = 0. The steady form of (9) is

η u″ − ρ_n u/τ_U + SG = 0.

Its solution with these wall values is

u(y) = (Sτ_UG/ρ_n) [1 − cosh(y/ℓ)/cosh(w/2ℓ)].  (12)

Thus ℓ = √(ητ_U/ρ_n) is the thickness scale of the boundary layer. Averaging (8) over the width and dividing by G gives

κ_eff = κ_D + κ_H [1 − tanh(X)/X],  X = w/(2ℓ).  (13)

For X → ∞, κ_eff → κ_bulk. For X → 0 the bracket tends to X²/3, so the drift part tends to T₀S²w²/(12η), which does not contain τ_U.

PART 7. NUMERICAL ILLUSTRATION

Model. Elastically decoupled layers at spacing d carry two in-plane polarised acoustic branches, s = L and T, with ω = c_s|k| and k-integrals extended to infinity. Γ is zero on ω and 1/τ_U on k_x and k_y. On everything else it is 1/τ_R. The assumed times are τ_R = 5 ps and τ_U = 2 ns.

Inputs. Compiled values for graphite are a = 2.461 Å (Wikipedia), c = 6.7076 Å (Lebedeva 2016), C₁₁ = 1109 GPa and C₁₂ = 139 GPa (Savini 2010). The model uses them unchanged at T₀ = 70 K. The carbon mass is 12.011 amu. A cell of AB graphite holds two layers of two atoms each, so

d = c/2 = 3.35 Å,  ρ = 4m_C/[(√3/2)a²c] = 2270 kg/m³,
c_L = √(C₁₁/ρ) = 2.21 × 10⁴ m/s,  c_T = √[(C₁₁ − C₁₂)/(2ρ)] = 1.46 × 10⁴ m/s.

Entropy and drift mass. Put x = ħc_s|k|/(k_BT₀). The angular average of cos²φ is 1/2, and ∫₀^∞ x³eˣ/(eˣ − 1)² dx = 6ζ(3). The definition of S then gives

S_s = 3ζ(3)k_B³T₀²/(2πħ²c_s²d).

Because ħωv_x = c_s²ħk_x on each branch, ρ_s = T₀S_s/c_s². Summing over both branches,

S = 1.33 × 10⁴ J/(m³ K),  ρ_n = 0.00362 kg/m³.

Viscosity. The angular average of cos²φ sin²φ is 1/8, a quarter of that of cos²φ. Hence

η = τ_R Σ_s ρ_sc_s²/4 = T₀Sτ_R/4 = 1.17 × 10⁻⁶ Pa s.

Conductivities. The projection is Q(ħωv_x) = ħωv_x − (T₀S/ρ_n)ħk_x, so

κ_D = (τ_R/T₀) Σ_s ρ_s(c_s² − T₀S/ρ_n)² = 2.64 W/(m K),
κ_H = T₀S²τ_U/ρ_n = 6880 W/(m K).

In this model κ_D is less than a hundredth of κ_H. It would vanish if the two speeds were equal.

Boundary layer and channel:

ℓ = √(ητ_U/ρ_n) = 0.803 μm,  X = w/(2ℓ) = 3.11.

The path c_Lτ_R = 0.111 μm is less than a fifth of ℓ, which is the length over which u varies. Equation (13) gives

κ_eff = 4680 W/(m K), against κ_bulk = 6890 W/(m K).

Answer: the model channel conducts with 0.680 of its bulk conductivity. The reduction comes from the viscous boundary layers at the two walls.